# The non-relativistic dynamic dipole polarisability of hydrogen 1s in closed form: a program that tests the result

```python
# Dynamic dipole polarisability of hydrogen 1s (non-relativistic, reduced mass mu).
# Units: length a = 4 pi eps0 hbar^2/(mu e^2), frequency w0 = hbar/(mu a^2), w = Omega/w0,
# alpha_SI = 4 pi eps0 a^3 alpha(w).
# Definition: alpha = P(w)+P(-w), P(w) = (1/3)<s|(H1-E0-w)^-1|s>, s = 2 r^2 exp(-r),
#   H1 = -(1/2)d^2/dr^2 + 1/r^2 - 1/r, E0 = -1/2;  v = 2 r exp(-r), Q = (1/3)<v|G|v>.
# Result under test: alpha = [Q(nu+)+Q(nu-)-1]/w^2, nu+- = (1 -+ 2w)^(-1/2),
#   Q = 2nu^2/((1+nu)^2(2-nu)) 2F1(1,-1-nu;3-nu;x), x = ((1-nu)/(1+nu))^2,
#   small w: 9/2 + 319 w^2/12 + 297541 w^4/1728,
#   large w: -1/w^2 - 4/(3w^4) + (4 sqrt2/3)(1+i) w^-4.5 - (4 pi i/3) w^-5.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import factorial, comb
from scipy.linalg import solve_banded
from scipy import constants as C
mp.mp.dps = 50

def nu_of(w):
    w = mp.mpmathify(w)
    if mp.im(w) == 0 and mp.re(w) > 0.5:
        return mp.mpc(0, 1)/mp.sqrt(2*mp.re(w) - 1)   # outgoing wave, w + i0
    return 1/mp.sqrt(1 - 2*w)
x_of = lambda n: ((1 - n)/(1 + n))**2
F_of = lambda n: mp.hyp2f1(1, -1 - n, 3 - n, x_of(n))
Q_of = lambda n: 2*n**2/((1 + n)**2*(2 - n))*F_of(n)
def alpha(w):
    w = mp.mpmathify(w)
    return (Q_of(nu_of(w)) + Q_of(nu_of(-w)) - 1)/w**2

def fd(w, power, theta=0.0, rmax=80.0):
    """(1/3)<g|(H1-E0-w)^-1|g>, g = 2 r^power exp(-r), on the ray r = rho exp(i theta)."""
    out = []
    for h in (0.005, 0.0025):
        r = h*np.arange(1, int(round(rmax/h)))*np.exp(1j*theta)
        k = np.exp(-2j*theta)/(2*h*h)
        ab = np.zeros((3, r.size), complex)
        ab[0, 1:] = -k
        ab[2, :-1] = -k
        ab[1] = 2*k + 1/r**2 - 1/r + 0.5 - w
        g = 2*r**power*np.exp(-r)
        out.append(h*np.exp(1j*theta)*np.sum(g*solve_banded((1, 1), ab, g))/3)
    return (4*out[1] - out[0])/3
alpha_fd = lambda w, th=0.0: fd(w, 2, th) + fd(-w, 2, th)
rel = lambda a, b: abs(complex(a) - complex(b))/abs(complex(b))

# Sturmian equation, action of H1-E0 on s, sum rules, small-nu series (symbolic)
r, nu = sp.symbols('r nu', positive=True)
H1 = lambda u: -sp.diff(u, r, 2)/2 + u/r**2 - u/r
for n in range(4):
    y = 2*r/nu
    S = y**2*sp.exp(-y/2)*sp.expand_func(sp.assoc_laguerre(n, 3, y))
    res = (H1(S) + S/(2*nu**2) - (n + 2 - nu)/(nu*r)*S)*sp.exp(y/2)
    assert sp.simplify(sp.expand(res)) == 0
s, v = 2*r**2*sp.exp(-r), 2*r*sp.exp(-r)
assert sp.simplify(H1(s) + s/2 - v) == 0
S0 = sp.Rational(2, 3)*sp.integrate(s*v, (r, 0, sp.oo))
S2 = sp.Rational(2, 3)*sp.integrate(sp.simplify(v*(H1(v) + v/2)), (r, 0, sp.oo))
assert S0 == 1 and S2 == sp.Rational(4, 3)
Qrat = (sp.Rational(2, 3)*nu**2/(1 + nu)**2 + sp.Rational(4, 3)*nu**3/(1 + nu)**3
        + sp.Rational(16, 3)*nu**5/(1 + nu)**5)
ser = sp.series(Qrat, nu, 0, 6).removeO()
cq = [ser.coeff(nu, k) for k in range(6)]
assert cq == [0, 0, sp.Rational(2, 3), 0, -2, sp.Rational(32, 3)]
print("sum rules S(0), S(2) [w0^k]:", S0, S2)
print("rational part of Q, coefficients nu^2..nu^5:", *cq[2:])

# Sturmian norms and overlaps by quadrature
mp.mp.dps = 20
Lag = lambda n, t: sum((-1)**j*comb(n + 3, n - j)*t**j/factorial(j) for j in range(n + 1))
for n in range(4):
    for m in range(n + 1):
        val = mp.quad(lambda t: t**3*mp.exp(-t)*Lag(n, t)*Lag(m, t), [0, 5, 20, 60, 120])
        assert abs(val - (factorial(n + 3)//factorial(n) if n == m else 0)) < 1e-10
    for q in (mp.mpf('0.6'), mp.mpf('1.7')):
        val = mp.quad(lambda t: 2*t**2*mp.exp(-t)*(2*t/q)**2*mp.exp(-t/q)*Lag(n, 2*t/q),
                      [0, 2, 8, 25, 60])
        form = (16*q**3*factorial(n + 3)/factorial(n)*((q - 1)/(q + 1))**n
                * (2*q - 2 - n)/((q - 1)*(q + 1)**5))
        assert abs(val - form) < 1e-10

# partial-fraction form of Q with Phi by quadrature, and the bound on Phi
for q in (mp.mpf('0.05'), mp.mpf('0.4'), mp.mpc(0, '0.1'), mp.mpc(0, '0.8'), mp.mpc('0.2', '0.2')):
    x = x_of(q)
    Phi = mp.quad(lambda t: t**(1 - q)/(1 - x*t), [0, 0.1, 0.5, 0.8, 0.95, 1])
    form = (2*q**2/(3*(1 + q)**2) + 4*q**3/(3*(1 + q)**3) + 16*q**5/(3*(1 + q)**5)
            - 64*q**6*(1 - q)/(3*(1 + q)**7)*Phi)
    assert rel(form, Q_of(q)) < 1e-11
    assert abs(Phi + 1/x + mp.log(1 - x)/x**2) <= abs(q)*mp.psi(1, 2 - abs(q))
mp.mp.dps = 50

# Sturmian sum, both hypergeometric forms, and finite differences for P and Q
for w in (-2.0, -0.2, 0.15, 0.3, 0.4, 0.3 + 0.5j):
    q = nu_of(w); x = x_of(q); wm = mp.mpmathify(w)
    Psum = 256*q**7/(3*(q - 1)**2*(q + 1)**10)*mp.fsum(
        (n + 1)*(n + 2)*(n + 3)*(n + 2 - 2*q)**2*x**n/(n + 2 - q) for n in range(120))
    Q4 = 128*q**5/((1 + q)**8*(2 - q))*mp.hyp2f1(4, 2 - q, 3 - q, x)
    assert rel(Psum, fd(w, 2)) < 1e-7
    assert rel(Q_of(q), fd(w, 1)) < 1e-7
    assert abs(Q4 - Q_of(q)) < 1e-35
    assert abs(Psum - (-1/wm - 1/(2*wm**2) + Q4/wm**2)) < 1e-35
print("alpha [4 pi eps0 a^3]: closed form | finite differences")
for w, th in ((0.1, 0), (0.3, 0), (0.4, 0), (1j, 0), (50j, 0), (0.6, 0.5), (1.0, 0.5), (20.0, 0.5)):
    a1, a2 = complex(alpha(w)), alpha_fd(w, th)
    assert rel(a1, a2) < 1e-7
    if th:
        assert a1.imag > 0
    print(f"  w={w}: {a1:.8g} | {a2:.8g}")

# small-w series: exact expansion of the closed form against the Dalgarno-Lewis hierarchy
N = 9
mul = lambda a, b: [sum(a[j]*b[k - j] for j in range(k + 1)) for k in range(N)]
def inv(a):
    b = [1/a[0]]
    for k in range(1, N):
        b.append(-sum(a[j]*b[k - j] for j in range(1, k + 1))/a[0])
    return b
nus = [Fr(comb(2*k, k), 2**k) for k in range(N)]
lin = lambda c, sgn: [c + sgn*nus[0]] + [sgn*t for t in nus[1:]]
ratio = mul(lin(1, -1), inv(lin(1, 1)))
xs = mul(ratio, ratio)
pref = [2*t for t in mul(mul(nus, nus), inv(mul(mul(lin(1, 1), lin(1, 1)), lin(2, -1))))]
term = [Fr(1)] + [Fr(0)]*(N - 1)
Fs, terms = term[:], []
for j in range(4):
    term = mul(mul(term, xs), mul(lin(j - 1, -1), inv(lin(j + 3, -1))))
    terms.append(term)
    Fs = [a + b for a, b in zip(Fs, term)]
Qs = mul(pref, Fs)
def solve_poly(a):   # (H1-E0)(p exp(-r)) = a exp(-r), lists of coefficients of r^j
    c = [Fr(0)]*(len(a) + 2)
    for j in range(len(a), 1, -1):
        c[j] = (a[j - 1] - (1 - Fr(j*(j + 1), 2))*c[j + 1])/(j - 1)
    return c[:-1]
u, M = [Fr(0), Fr(0), Fr(2)], []
u1 = solve_poly(u)
for k in range(42):
    M.append(sum(2*c*Fr(factorial(j + 2), 2**(j + 3)) for j, c in enumerate(u))/3)
    u = solve_poly(u)
assert Qs[0] == Fr(1, 2) and all(Qs[k] == M[k - 1] for k in range(1, N))
assert [2*Qs[2], 2*Qs[4], 2*Qs[6]] == [Fr(9, 2), Fr(319, 12), Fr(297541, 1728)]
assert abs(float(M[40]/M[41]) - 3/8) < 1e-3
show = lambda a, n=5: " ".join(str(t) for t in a[:n])
print("series in w^0..w^4: nu+      :", show(nus))
print("series in w^0..w^4: x+       :", show(xs))
print("series in w^0..w^4: prefactor:", show(pref))
print("series in w^0..w^4: x term   :", show(terms[0]))
print("series in w^0..w^4: x^2 term :", show(terms[1]))
print("series in w^0..w^6: Q        :", show(Qs, 7))
print("first hierarchy polynomial, r^0..r^3:", show(u1, 4))
print("moments M0..M5:", show(M, 6))
print("alpha coefficients w^0, w^2, w^4:", 2*Qs[2], 2*Qs[4], 2*Qs[6])
print(f"moment ratio M40/M41 [w0]: {float(M[40]/M[41]):.5f}")

# poles: oscillator strengths from bound-state quadrature
for n in (2, 3):
    un = (lambda t: t**2*mp.exp(-t/2)) if n == 2 else (lambda t: t**2*(1 - t/6)*mp.exp(-t/3))
    pts = [0, 5, 20, 60, 200]
    with mp.workdps(20):
        dip2 = mp.quad(lambda t: 2*t**2*mp.exp(-t)*un(t), pts)**2/mp.quad(lambda t: un(t)**2, pts)
    wn = (1 - mp.mpf(1)/n**2)/2
    fq = 2*wn*dip2/3
    wp = wn - mp.mpf(10)**(-20)
    ff = mp.mpf(2**8*n**5*(n - 1)**(2*n - 4))/(3*(n + 1)**(2*n + 4))
    assert rel((wn**2 - wp**2)*alpha(wp), fq) < 1e-12 and rel(ff, fq) < 1e-12
    print(f"f(1s->{n}p): {float(fq):.6f}")

# large-w expansion: scaled residual stays bounded
def big_terms(w):
    return [-1/w**2, -4/(3*w**4), 4*mp.sqrt(2)/3*mp.mpc(1, 1)*w**(-4.5), -4j*mp.pi/3*w**(-5)]
imag_series = lambda z: 1/z**2 - 4/(3*z**4) + 8/(3*z**4.5) - 4*mp.pi/(3*z**5)
for z in (mp.mpf(10)**4, mp.mpf(10)**6):
    r1 = abs(alpha(z) - sum(big_terms(z)))*z**5.5
    r2 = abs(alpha(mp.mpc(0, z)) - imag_series(z))*z**5.5
    assert r1 < 12 and r2 < 12
    print(f"|residual| |w|^5.5 at |w|={float(z):.0e}: real axis {float(r1):.4f}, imaginary axis {float(r2):.4f}")
for z in (25.0, 50.0):
    r3 = abs(alpha_fd(1j*z) - complex(imag_series(mp.mpf(z))))*z**5.5
    assert r3 < 12
    print(f"|residual| xi^5.5, finite differences, xi={z:.0f}: {r3:.3f}")

# worked example: hydrogen atom in SI
mu = C.m_e*C.m_p/(C.m_e + C.m_p)
a = 4*np.pi*C.epsilon_0*C.hbar**2/(mu*C.e**2)
w0 = C.hbar/(mu*a*a)
unit = 4*np.pi*C.epsilon_0*a**3
assert abs(a/(C.physical_constants['Bohr radius'][0]*C.m_e/mu) - 1) < 1e-8
print(f"mu = {mu:.7e} kg, a = {a:.7e} m")
print(f"w0 = {w0:.7e} rad/s, 4 pi eps0 a^3 = {unit:.7e} C m^2/V")
st = float(2*Qs[2])
print(f"static alpha = {st*unit:.6e} C m^2/V = {st*a**3*1e30:.6f} A^3 (volume)")
for lam in (532e-9, 5e-9):
    Om = 2*np.pi*C.c/lam
    w = Om/w0
    print(f"lambda = {lam*1e9:.0f} nm, Omega = {Om:.7e} rad/s, w = {w:.8f}")
    for name, q in (("+", nu_of(w)), ("-", nu_of(-w))):
        print(f"  nu{name} = {complex(q):.8g}, x{name} = {complex(x_of(q)):.8g}")
        print(f"  2F1{name} = {complex(F_of(q)):.10g}, Q{name} = {complex(Q_of(q)):.10g}")
    al = complex(alpha(w))
    af = alpha_fd(w, 0.5 if w > 0.5 else 0.0)
    assert rel(al, af) < 1e-7
    print(f"  alpha = {al:.8g} [4 pi eps0 a^3], finite differences {af:.8g}")
    print(f"  alpha = {al*unit:.6e} C m^2/V")
    if w < 0.375:
        t2, t4 = float(2*Qs[4])*w**2, float(2*Qs[6])*w**4
        assert abs(al.real - st - t2 - t4) < 0.1*t4
        print(f"  terms w^2, w^4: {t2:.6f}, {t4:.6f} [4 pi eps0 a^3]")
        print(f"  partial sums: {st + t2:.6f}, {st + t2 + t4:.6f} [4 pi eps0 a^3]")
        print(f"  volume alpha/(4 pi eps0) = {al.real*a**3*1e30:.6f} A^3")
    else:
        acc = 0
        for lab, t in zip(("w^-2", "w^-4", "w^-4.5", "w^-5"), big_terms(mp.mpf(w))):
            acc += complex(t)
            print(f"  term {lab}: {complex(t):.5e}, sum {acc:.6e} [4 pi eps0 a^3]")
        free = -C.e**2/(mu*Om**2)
        assert abs(al*unit/free - 1) < 4/(3*w**2)
        print(f"  -e^2/(mu Omega^2) = {free:.6e} C m^2/V")
        print(f"  -4 e^2 w0^2/(3 mu Omega^4) = {4*free*w0**2/(3*Om**2):.6e} C m^2/V")
        print(f"  retardation parameter Omega a/c = {Om*a/C.c:.4f}")
print("checks complete")
```

Running it gives:

```
sum rules S(0), S(2) [w0^k]: 1 4/3
rational part of Q, coefficients nu^2..nu^5: 2/3 0 -2 32/3
alpha [4 pi eps0 a^3]: closed form | finite differences
  w=0.1: 4.7843003+0j | 4.7843003+0j
  w=0.3: 10.563889+0j | 10.563889+0j
  w=0.4: -16.822645+0j | -16.822645+0j
  w=1j: 0.74244075+0j | 0.74244075+0j
  w=50j: 0.0003998364+0j | 0.0003998364+0j
  w=0.6: -3.2977854+2.5050648j | -3.2977854+2.5050648j
  w=1.0: -1.2059798+0.36270541j | -1.2059798+0.36270541j
  w=20.0: -0.0025058978+1.670508e-06j | -0.0025058978+1.670508e-06j
series in w^0..w^4: nu+      : 1 1 3/2 5/2 35/8
series in w^0..w^4: x+       : 0 0 1/4 1/2 7/8
series in w^0..w^4: prefactor: 1/2 1 19/8 6 249/16
series in w^0..w^4: x term   : 0 0 -1/4 -3/4 -15/8
series in w^0..w^4: x^2 term : 0 0 0 0 1/48
series in w^0..w^6: Q        : 1/2 1 9/4 43/8 319/24 9673/288 297541/3456
first hierarchy polynomial, r^0..r^3: 0 0 2 1
moments M0..M5: 1 9/4 43/8 319/24 9673/288 297541/3456
alpha coefficients w^0, w^2, w^4: 9/2 319/12 297541/1728
moment ratio M40/M41 [w0]: 0.37501
f(1s->2p): 0.416197
f(1s->3p): 0.079102
|residual| |w|^5.5 at |w|=1e+04: real axis 8.6671, imaginary axis 8.5835
|residual| |w|^5.5 at |w|=1e+06: real axis 8.9969, imaginary axis 8.9818
|residual| xi^5.5, finite differences, xi=25: 5.585
|residual| xi^5.5, finite differences, xi=50: 6.171
mu = 9.1044253e-31 kg, a = 5.2946541e-11 m
w0 = 4.1318870e+16 rad/s, 4 pi eps0 a^3 = 1.6514726e-41 C m^2/V
static alpha = 7.431627e-41 C m^2/V = 0.667921 A^3 (volume)
lambda = 532 nm, Omega = 3.5406984e+15 rad/s, w = 0.08569204
  nu+ = 1.0985589+0j, x+ = 0.0022057168+0j
  2F1+ = 0.9975676546+0j, Q+ = 0.6065120129+0j
  nu- = 0.92395398+0j, x- = 0.0015622971+0j
  2F1- = 0.9985528369+0j, Q- = 0.4280372062+0j
  alpha = 4.7049741+0j [4 pi eps0 a^3], finite differences 4.7049741+0j
  alpha = 7.770136e-41+0.000000e+00j C m^2/V
  terms w^2, w^4: 0.195205, 0.009285 [4 pi eps0 a^3]
  partial sums: 4.695205, 4.704489 [4 pi eps0 a^3]
  volume alpha/(4 pi eps0) = 0.698345 A^3
lambda = 5 nm, Omega = 3.7673031e+17 rad/s, w = 9.11763342
  nu+ = 0+0.24087459j, x+ = 0.58534801-0.81078216j
  2F1+ = 0.7448076912+0.1976221326j, Q+ = -0.04177111587+0.003918142001j
  nu- = 0.22800842+0j, x- = 0.395205+0j
  2F1- = 0.8294107551+0j, Q- = 0.03227283354+0j
  alpha = -0.012143429+4.7132005e-05j [4 pi eps0 a^3], finite differences -0.012143429+4.7132005e-05j
  alpha = -2.005454e-43+7.783722e-46j C m^2/V
  term w^-2: -1.20292e-02+0.00000e+00j, sum -1.202917e-02+0.000000e+00j [4 pi eps0 a^3]
  term w^-4: -1.92935e-04+0.00000e+00j, sum -1.222211e-02+0.000000e+00j [4 pi eps0 a^3]
  term w^-4.5: 9.03617e-05+9.03617e-05j, sum -1.213175e-02+9.036165e-05j [4 pi eps0 a^3]
  term w^-5: 0.00000e+00-6.64780e-05j, sum -1.213175e-02+2.388365e-05j [4 pi eps0 a^3]
  -e^2/(mu Omega^2) = -1.986585e-43 C m^2/V
  -4 e^2 w0^2/(3 mu Omega^4) = -3.186263e-45 C m^2/V
  retardation parameter Omega a/c = 0.0665
checks complete
```
